# Rotational Remelting of a Crystal in an Uneven Thermal Field: test program

```python
"""Rotational remelting of a crystal pulled from its melt.

Result under test: a crystal pulled at mean growth rate V and rotating at
Omega through T = Tm - G*z + DeltaT*cos(phi) remelts during part of each
turn if and only if Omega*DeltaT/G > V, where DeltaT is the amplitude at the
front. A second result links DeltaT to the amplitude in the bulk melt:
heat diffuses through a melt layer of thickness delta and the front absorbs
or releases latent heat L.
Symbols: G, G_s = gradients in melt and solid at the front; k = conductivity;
kappa = diffusivity; rho = density; u = front displacement into the melt.
Internal quantities are in SI units, except rotation rates given in rpm and
the dopant and atom densities in cm^-3. Field temperatures are relative to Tm.
Material values are rough, in the regime of Czochralski silicon.
"""
import numpy as np
from scipy.constants import R as gas_constant
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

pull = 0.5e-3 / 60
rpm = 15.0
omega = 2 * np.pi * rpm / 60
grad_melt = 1500.0
front_amp = 0.012
radius = 0.05
delta = 4e-3
k_melt, k_solid = 60.0, 22.0
rho, heat_capacity, latent = 2400.0, 1000.0, 1.8e6
kap_melt = k_melt / (rho * heat_capacity)
kap_solid = k_solid / (rho * heat_capacity)


def solid_gradient(latent_heat):
    """Mean heat balance at the front."""
    return (k_melt * grad_melt + rho * latent_heat * pull) / k_solid


# ---------- Kinematics: locate the front in the temperature field ----------
def field(x, y, z, amp):
    """Smooth one-fold pattern with amplitude amp at the rim."""
    return -grad_melt * z + amp * x / radius


def crystal_length(amp, r, times):
    """Length of a crystal column below a mark fixed in the crystal."""
    lengths = []
    for t in times:
        x, y = r * np.cos(omega * t), r * np.sin(omega * t)
        front = brentq(lambda z: field(x, y, z, amp), -0.01, 0.01,
                       xtol=1e-15)
        lengths.append(pull * t - front)
    return np.array(lengths)


def drawdown(lengths):
    return np.max(np.maximum.accumulate(lengths) - lengths)


period = 2 * np.pi / omega
times = np.linspace(0, period, 4001)
critical_amp = grad_melt * pull / omega
for ratio in (0.5, 0.98, 1.02, 1.5, 3.0):
    melted = drawdown(crystal_length(ratio * critical_amp, radius, times))
    assert (melted > 1e-11) == (ratio > 1)

swing = omega * front_amp / grad_melt
angle = np.arccos(pull / swing)
fraction = angle / np.pi
depth = 2 * (swing * np.sin(angle) - pull * angle) / omega
lengths = crystal_length(front_amp, radius, times)
rates = np.diff(lengths) / np.diff(times)
depth_numeric = drawdown(lengths)
fraction_numeric = np.mean(rates < 0)
assert abs(depth_numeric / depth - 1) < 1e-4
assert abs(fraction_numeric - fraction) < 1e-3
assert abs(rates.min() - (pull - swing)) < 1e-4 * swing
assert abs(rates.max() - (pull + swing)) < 1e-4 * swing

# The critical radius separates columns that remelt from those that do not.
critical_radius = radius * critical_amp / front_amp
for factor in (0.0, 0.97, 1.03):
    column = crystal_length(front_amp, factor * critical_radius, times)
    assert (drawdown(column) > 1e-11) == (factor > 1)

# Normal growth rate: solid velocity projected on the normal into the solid.
phi = np.linspace(0, 2 * np.pi, 721)
xr, yr = radius * np.cos(phi), radius * np.sin(phi)
zr = np.array([brentq(lambda z: field(a, b, z, front_amp), -0.01, 0.01,
                      xtol=1e-15) for a, b in zip(xr, yr)])
step = 1e-5
gradient = np.array([
    field(xr + step, yr, zr, front_amp) - field(xr - step, yr, zr, front_amp),
    field(xr, yr + step, zr, front_amp) - field(xr, yr - step, zr, front_amp),
    field(xr, yr, zr + step, front_amp) - field(xr, yr, zr - step, front_amp)
]) / (2 * step)
velocity = np.array([-omega * yr, omega * xr, np.full_like(xr, pull)])
normal_rate = -np.sum(velocity * gradient, axis=0)
normal_rate /= np.linalg.norm(gradient, axis=0)
assert np.allclose(normal_rate, pull + swing * np.sin(phi),
                   atol=1e-5 * swing, rtol=0)

# A crystal point inside the backmelted layer crosses Tm three times.
peak = np.argmax(np.maximum.accumulate(lengths) - lengths)
level = 0.5 * (lengths[:peak + 1].max() + lengths[peak])
long_times = np.linspace(-2 * period, 3 * period, 50001)
point_temp = field(radius * np.cos(omega * long_times),
                   radius * np.sin(omega * long_times),
                   pull * long_times - level, front_amp)
crossings = int(np.sum(point_temp[1:] * point_temp[:-1] < 0))
assert crossings == 3


# ---------- Heat flow: response of the front to the bulk melt ----------
def displacement(w, latent_heat=latent):
    """Complex front displacement per kelvin of melt amplitude."""
    q_m, q_s = np.sqrt(1j * w / kap_melt), np.sqrt(1j * w / kap_solid)
    drive = k_melt * q_m / np.sinh(q_m * delta)
    resist = (1j * w * rho * latent_heat
              + k_solid * q_s * solid_gradient(latent_heat)
              + k_melt * q_m * grad_melt / np.tanh(q_m * delta))
    return -drive / resist


def simulate(melt_amp, latent_heat, periods=8):
    """Nonlinear two-phase moving front; returns last-period growth rate.

    The melt oscillation starts abruptly. With full latent heat, the rate in
    the eighth period still contains a start-up drift of about 0.03 um/s.
    """
    n_m, n_s, width = 40, 100, 0.02
    xi = np.linspace(0, 1, n_m + 1)
    eta = np.linspace(0, 1, n_s + 1)
    g_s = solid_gradient(latent_heat)

    def steady(x, g, kap):
        return -g * kap / pull * np.expm1(-pull * x / kap)

    melt0 = steady(delta * xi, grad_melt, kap_melt)
    solid0 = steady(-width * eta, g_s, kap_solid)

    def rates_and_growth(t, y):
        melt = np.concatenate(([0.0], y[:n_m - 1],
                               [melt0[-1] + melt_amp * np.sin(omega * t)]))
        solid = np.concatenate(([0.0], y[n_m - 1:-1], [solid0[-1]]))
        h_m = (delta + width - y[-1]) / n_m
        h_s = y[-1] / n_s
        slope_m = (4 * melt[1] - melt[2]) / (2 * h_m)
        slope_s = -(4 * solid[1] - solid[2]) / (2 * h_s)
        growth = (k_solid * slope_s - k_melt * slope_m) / (rho * latent_heat)
        shift = growth - pull
        d_m = (kap_melt * np.diff(melt, 2) / h_m**2
               + (pull + shift * (1 - xi[1:-1]))
               * (melt[2:] - melt[:-2]) / (2 * h_m))
        d_s = (kap_solid * np.diff(solid, 2) / h_s**2
               - (pull + shift * (1 - eta[1:-1]))
               * (solid[2:] - solid[:-2]) / (2 * h_s))
        return np.concatenate((d_m, d_s, [shift])), growth

    start = np.concatenate((melt0[1:-1], solid0[1:-1], [width]))
    sample = np.linspace((periods - 1) * period, periods * period, 401)
    run = solve_ivp(lambda t, y: rates_and_growth(t, y)[0],
                    (0, periods * period), start, method="BDF",
                    t_eval=sample, rtol=1e-7, atol=1e-8,
                    max_step=period / 40)
    assert run.success
    growth = np.array([rates_and_growth(t, y)[1]
                       for t, y in zip(run.t, run.y.T)])
    return run.t, growth


def complex_swing(t, growth):
    """First harmonic, with sin(omega*t) as the phase reference."""
    s = (t - t.mean()) / period
    basis = np.column_stack([np.ones_like(t), s,
                             np.cos(omega * t), np.sin(omega * t),
                             np.cos(2 * omega * t), np.sin(2 * omega * t)])
    c = np.linalg.lstsq(basis, growth, rcond=None)[0]
    return c[3] + 1j * c[2]


melt_critical = pull / (omega * abs(displacement(omega)))
superheat = grad_melt * delta
sim_minimum = {}
for ratio in (0.9, 1.1):
    t_sim, v_sim = simulate(ratio * melt_critical, latent)
    sim_minimum[ratio] = v_sim.min()
    predicted = 1j * omega * displacement(omega) * ratio * melt_critical
    mismatch = abs(complex_swing(t_sim, v_sim) / predicted - 1)
    # Neglected advection and the finite grid each give below one percent.
    assert mismatch < 0.02
assert sim_minimum[0.9] > 0 > sim_minimum[1.1]
# The simple condition with the bulk-melt amplitude would wrongly say remelt.
assert omega * 0.9 * melt_critical / grad_melt > pull

# Weak latent heat makes the conduction terms count.
t_low, v_low = simulate(0.3, latent / 100)
predicted_low = 1j * omega * displacement(omega, latent / 100) * 0.3
mismatch_low = abs(complex_swing(t_low, v_low) / predicted_low - 1)
assert mismatch_low < 0.02

# Slow limit, infinitely long solid: the front sits at the shifted isotherm.
# A finite solid with its far end at fixed temperature holds the front back.
assert abs(abs(displacement(1e-9)) * grad_melt - 1) < 1e-2

melt_needed = front_amp / (grad_melt * abs(displacement(omega)))
assert melt_needed < superheat
table_amp = 2.0
flux_limit = k_melt * table_amp / (rho * latent * delta)
table = []
for n in (5, 15, 30):
    w = 2 * np.pi * n / 60
    actual = w * abs(displacement(w)) * table_amp
    table.append((n, actual, w * table_amp / grad_melt))
    assert abs(actual / flux_limit - 1) < 0.1

# ---------- Sizes of neglected effects ----------
kinetic_coefficient = 0.1       # m/(s K), rough, for an unfacetted front
kinetic_swing = swing / kinetic_coefficient
melting_point, molar_mass = 1685.0, 0.0281
dopant_solid, atoms, segregation = 1e16, 5e22, 0.35
dopant_melt = dopant_solid / atoms / segregation
dopant_shift = ((1 - segregation) * gas_constant * melting_point**2
                / (molar_mass * latent) * dopant_melt)
sideways = kap_melt / (omega * radius**2)
advection = pull / np.sqrt(kap_solid * omega)
assert max(kinetic_swing, dopant_shift) < 0.05 * front_amp
assert max(sideways, advection) < 0.05

um = 1e6
print(f"Mean growth rate V: {pull*um:.3f} um/s = {pull*6e4:.2f} mm/min")
print(f"Rotation: {rpm:.0f} rpm, Omega = {omega:.4f} rad/s")
print(f"Period of rotation: {period:.2f} s")
print(f"Melt gradient G: {grad_melt/100:.1f} K/cm")
print(f"Solid gradient G_s: {solid_gradient(latent)/100:.1f} K/cm")
print(f"Rim radius: {radius*1e3:.0f} mm")
print(f"Front amplitude DeltaT: {front_amp*1e3:.1f} mK")
print(f"Front displacement DeltaT/G: {front_amp/grad_melt*um:.2f} um")
print(f"Critical front amplitude G V/Omega: {critical_amp*1e3:.3f} mK")
print(f"Growth-rate swing A: {swing*um:.3f} um/s")
print(f"Ratio A/V: {swing/pull:.3f}")
print(f"Lowest growth rate: {(pull-swing)*um:.3f} um/s")
print(f"Highest growth rate: {(pull+swing)*um:.3f} um/s")
print(f"Melting fraction, formula: {fraction:.4f}")
print(f"Melting fraction, tracked front: {fraction_numeric:.4f}")
print(f"Backmelt depth, formula: {depth*um:.4f} um")
print(f"Backmelt depth, tracked front: {depth_numeric*um:.4f} um")
print(f"Net growth per turn: {pull*period*um:.2f} um")
print(f"Critical radius: {critical_radius*1e3:.2f} mm")
print(f"Tm crossings of a backmelted point: {crossings}")
print(f"Conductivity melt, solid: {k_melt:.0f}, {k_solid:.0f} W/(m K)")
print(f"Density: {rho:.0f} kg/m3")
print(f"Heat capacity: {heat_capacity:.0f} J/(kg K)")
print(f"Latent heat: {latent/1e6:.2f} MJ/kg")
print(f"Melt layer delta: {delta*1e3:.1f} mm")
print(f"Superheat G delta: {superheat:.2f} K")
print(f"Critical bulk-melt amplitude: {melt_critical:.3f} K")
print(f"Melt amplitude for the chosen DeltaT: {melt_needed:.3f} K")
print(f"Front/melt amplitude ratio: {front_amp/melt_needed:.5f}")
for ratio, low in sim_minimum.items():
    print(f"Simulated lowest rate at {ratio:.1f} critical: {low*um:.3f} um/s")
print(f"Response mismatch, full L (1.1 critical): {100*mismatch:.2f} %")
print(f"Response mismatch, L/100: {100*mismatch_low:.2f} %")
print(f"Flux-limited swing at {table_amp:.0f} K in melt: "
      f"{flux_limit*um:.3f} um/s")
for n, actual, naive in table:
    print(f"{n} rpm, {table_amp:.0f} K in melt: swing {actual*um:.3f} um/s, "
          f"simple formula {naive*um:.0f} um/s")
print(f"Assumed kinetic coefficient: {kinetic_coefficient:.2f} m/(s K)")
print(f"Kinetic undercooling swing: {kinetic_swing*1e3:.3f} mK")
print(f"Dopant in solid: {dopant_solid:.0e} cm^-3, k0 = {segregation:.2f}")
print(f"Dopant shift of melting point: {dopant_shift*1e3:.3f} mK")
print(f"Sideways conduction kappa/(Omega r^2): {100*sideways:.2f} %")
print(f"Pulling advection V/sqrt(kappa Omega): {100*advection:.2f} %")
print("all assertions hold")
```

Output:

```
Mean growth rate V: 8.333 um/s = 0.50 mm/min
Rotation: 15 rpm, Omega = 1.5708 rad/s
Period of rotation: 4.00 s
Melt gradient G: 15.0 K/cm
Solid gradient G_s: 57.3 K/cm
Rim radius: 50 mm
Front amplitude DeltaT: 12.0 mK
Front displacement DeltaT/G: 8.00 um
Critical front amplitude G V/Omega: 7.958 mK
Growth-rate swing A: 12.566 um/s
Ratio A/V: 1.508
Lowest growth rate: -4.233 um/s
Highest growth rate: 20.900 um/s
Melting fraction, formula: 0.2692
Melting fraction, tracked front: 0.2690
Backmelt depth, formula: 3.0018 um
Backmelt depth, tracked front: 3.0018 um
Net growth per turn: 33.33 um
Critical radius: 33.16 mm
Tm crossings of a backmelted point: 3
Conductivity melt, solid: 60, 22 W/(m K)
Density: 2400 kg/m3
Heat capacity: 1000 J/(kg K)
Latent heat: 1.80 MJ/kg
Melt layer delta: 4.0 mm
Superheat G delta: 6.00 K
Critical bulk-melt amplitude: 2.429 K
Melt amplitude for the chosen DeltaT: 3.663 K
Front/melt amplitude ratio: 0.00328
Simulated lowest rate at 0.9 critical: 0.864 um/s
Simulated lowest rate at 1.1 critical: -0.793 um/s
Response mismatch, full L (1.1 critical): 0.08 %
Response mismatch, L/100: 0.12 %
Flux-limited swing at 2 K in melt: 6.944 um/s
5 rpm, 2 K in melt: swing 6.867 um/s, simple formula 698 um/s
15 rpm, 2 K in melt: swing 6.861 um/s, simple formula 2094 um/s
30 rpm, 2 K in melt: swing 6.760 um/s, simple formula 4189 um/s
Assumed kinetic coefficient: 0.10 m/(s K)
Kinetic undercooling swing: 0.126 mK
Dopant in solid: 1e+16 cm^-3, k0 = 0.35
Dopant shift of melting point: 0.173 mK
Sideways conduction kappa/(Omega r^2): 0.64 %
Pulling advection V/sqrt(kappa Omega): 0.22 %
all assertions hold
```
